# Fitting a hybrid functional to the gap: what about the hole barrier?: a numerical check

```python
"""Result under test: a hybrid exchange fraction x fitted to a gap G gives
  x* = (G-G0)/(av+ac),  hole barrier = P0 + av/(av+ac)*(G-G0),
so equal gaps and equal x* can go with different hole barriers.
G0, P0: semilocal gap and hole barrier (eV); av, ac: downward valence-edge
and upward conduction-edge shifts per unit x (eV), measured from the averaged
electrostatic potential. Metal Fermi level and interface step are held fixed.
The tests use a two-site chain with nonlocal exchange and an explicit
metal-semiconductor chain. Energies are in eV unless a name says otherwise."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# ---------- worked example: linear edge shifts ----------
G0, G, P0 = 2.2, 4.8, 1.6
slopes = {"A": (6.0, 2.0), "B": (4.0, 4.0)}
fit, hole, electron, share = {}, {}, {}, {}
for name, (av, ac) in slopes.items():
    fit[name] = (G - G0) / (av + ac)
    share[name] = av / (av + ac)
    hole[name] = P0 + share[name] * (G - G0)
    electron[name] = G - hole[name]
x_fit = fit["B"]
rigid = slopes["A"][0] - slopes["B"][0]
difference = hole["A"] - hole["B"]

# ---------- bulk chain: (level A, level B, bond 1, bond 2) ----------
bare = np.array([-0.88, 0.88, -1.66, -1.00])
k = 2 * np.pi * np.arange(400) / 400


def bloch(p):
    h = np.zeros((k.size, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = p[0], p[1]
    h[:, 0, 1] = p[2] + p[3] * np.exp(-1j * k)
    h[:, 1, 0] = h[:, 0, 1].conj()
    return h


def edges(p):
    w = np.linalg.eigvalsh(bloch(p))
    return w[:, 0].max(), w[:, 1].min()


def unit_exchange(p):
    """Exchange minus its uniform local average, per unit on-site repulsion;
    the neighbour repulsion is half the on-site one."""
    u = np.linalg.eigh(bloch(p))[1][:, :, 0]
    n = np.mean(abs(u) ** 2, axis=0)
    bond = u[:, 0] * u[:, 1].conj()
    b1 = np.mean(bond).real
    b2 = np.mean(bond * np.exp(1j * k)).real
    return np.array([0.5 - n[0], 0.5 - n[1], -0.5 * b1, -0.5 * b2])


def edge_elements(operator):
    """Valence slope, conduction slope and mixing element of the operator,
    all taken in the bare edge states at the k point of the direct gap."""
    w, u = np.linalg.eigh(bloch(bare))
    i = (w[:, 1] - w[:, 0]).argmin()
    x_k = bloch(operator)[i]
    v, c = u[i, :, 0], u[i, :, 1]
    return (-(v.conj() @ x_k @ v).real, (c.conj() @ x_k @ c).real,
            abs(c.conj() @ x_k @ v))


unit = unit_exchange(bare)
repulsion = sum(slopes["B"]) / sum(edge_elements(unit)[:2])
X = {"B": repulsion * unit}
X["A"] = X["B"] - rigid * np.array([1, 1, 0, 0])
bulk_gap, linear_error, mixing = {}, {}, {}
ev0, ec0 = edges(bare)
assert abs(ec0 - ev0 - G0) < 1e-9
for name in slopes:
    step = 1e-4
    plus, minus = edges(bare + step * X[name]), edges(bare - step * X[name])
    numerical = ((minus[0] - plus[0]) / (2 * step),
                 (plus[1] - minus[1]) / (2 * step))
    down, up, mixing[name] = edge_elements(X[name])
    assert np.allclose(numerical, (down, up), atol=1e-4)
    assert np.allclose(numerical, slopes[name], atol=1e-4)
    ev, ec = edges(bare + x_fit * X[name])
    bulk_gap[name] = ec - ev
    linear_error[name] = (ec - ev) - G
    # Mixing of the two bare edge states must account for the whole deviation.
    predicted = np.sqrt(G ** 2 + 4 * (x_fit * mixing[name]) ** 2) - G
    assert abs(linear_error[name] - predicted) < 1e-6


# Error of the target gap: refit the diagonalized chain to a larger gap.
gap_error = 0.2


def frozen_fit(target, name):
    def miss(x):
        v, c = edges(bare + x * X[name])
        return c - v - target
    return brentq(miss, 0.0, 1.0)


for name in slopes:
    v1 = edges(bare + frozen_fit(G, name) * X[name])[0]
    v2 = edges(bare + frozen_fit(G + gap_error, name) * X[name])[0]
    assert abs((v1 - v2) / gap_error - share[name]) < 0.02


# Density matrix allowed to follow x (Hartree potential still held).
def iterated_gap(x):
    p = bare.copy()
    for _ in range(500):
        new = bare + x * repulsion * unit_exchange(p)
        change = np.max(abs(new - p))
        p = new
        if change < 1e-10:
            break
    assert change < 1e-9
    v, c = edges(p)
    return c - v


x_iterated = brentq(lambda x: iterated_gap(x) - G, 0.02, 0.5, xtol=1e-7)

# ---------- explicit junction: metal chain joined to semiconductor ----------
metal, cells = 600, 200
fermi_bulk = ev0 + P0
occupied = metal // 2 + cells


def junction(p, offset=0.0):
    levels = np.concatenate([np.full(metal, fermi_bulk),
                             np.tile(p[:2] + offset, cells)])
    bonds = np.concatenate([np.full(metal - 1, -2.5), [-1.5],
                            np.tile(p[2:], cells)[:-1]])
    return eigh_tridiagonal(levels, bonds)


def read_barriers(p):
    """Fermi level from filling; edges from states present deep inside."""
    w, u = junction(p)
    deep = u[metal + cells: metal + 3 * cells // 2]
    present = np.sum(deep ** 2, axis=0) > 1e-4
    fermi = 0.5 * (w[occupied - 1] + w[occupied])
    index = np.arange(w.size)
    valence = w[present & (index < occupied)].max()
    conduction = w[present & (index >= occupied)].min()
    return fermi - valence, conduction - fermi


junction_start = read_barriers(bare)
assert abs(junction_start[0] - P0) < 0.04   # finite metal level spacing
junction_result = {n: read_barriers(bare + x_fit * X[n]) for n in slopes}
for name in slopes:
    assert abs(junction_result[name][0] - hole[name]) < 0.05
    assert abs(junction_result[name][1] - electron[name]) < 0.05
junction_difference = junction_result["A"][0] - junction_result["B"][0]
assert abs(junction_difference - difference) < 0.04

# ---------- relaxation of the interface dipole in the junction ----------
hybrid_B = bare + x_fit * X["B"]
w, u = junction(hybrid_B)
part = u[metal:]
overlap = part[:, :occupied].T @ part[:, occupied:]
energy = w[None, occupied:] - w[:occupied, None]
response = 4 * np.sum(overlap ** 2 / energy)      # electrons per eV
stiffness = 3.0                                 # eV per electron


def semiconductor_charge(offset):
    states = junction(hybrid_B, offset)[1]
    return 2 * np.sum(states[metal:, :occupied] ** 2)


charge0 = semiconductor_charge(0.0)


def retained_fraction(shift):
    def balance(total):
        moved = semiconductor_charge(total) - charge0
        return total - shift - stiffness * moved
    low, high = sorted((0.0, shift))
    return brentq(balance, low, high, xtol=1e-8) / shift


S_chain = 1 / (1 + stiffness * response)
S_small = retained_fraction(-0.02)
S_large = retained_fraction(-difference)
assert abs(S_small - S_chain) < 0.01
assert abs(S_large - S_chain) < 0.05            # response varies with shift

# ---------- neglected effects for the example's own numbers ----------
q, eps0, hbar = const.e, const.epsilon_0, const.hbar
T, doping_cm3, mass_ratio = 300.0, 1e17, 0.28
eps_static, eps_optical = 10.0, 3.6
states_cm2, dipole_nm, eps_interface = 2e13, 0.5, 2.0
trapping = 0.5
kT = const.k * T / q
doping, mass = doping_cm3 * 1e6, mass_ratio * const.m_e
screening = q * states_cm2 * 1e4 * dipole_nm * 1e-9 / (eps0 * eps_interface)
S_example = 1 / (1 + screening)
Nc = 2 * (mass * const.k * T / (2 * np.pi * hbar ** 2)) ** 1.5
fermi_depth = kT * np.log(Nc / doping)
E00 = 0.5 * hbar * np.sqrt(doping / (mass * eps_static * eps0))
field, lowering = {}, {}
for name in slopes:
    bend = electron[name] - fermi_depth
    width = np.sqrt(2 * eps_static * eps0 * bend / (q * doping))
    field[name] = q * doping * width / (eps_static * eps0)
    drop = quad(lambda s: field[name] * (1 - s) * width, 0, 1)[0]
    assert abs(drop - bend) < 1e-8
    lowering[name] = np.sqrt(q * field[name] / (4 * np.pi * eps0 * eps_optical))
    image = q / (16 * np.pi * eps0 * eps_optical) * 1e9
    top = minimize_scalar(lambda d: image / d + field[name] * 1e-9 * d,
                          bounds=(0.1, 50), method="bounded")
    assert abs(top.fun - lowering[name]) < 1e-6
    action = quad(lambda s: 2 * width / hbar
                  * np.sqrt(2 * mass * q * bend) * (1 - s), 0, 1)[0]
    assert abs(action / (bend / E00) - 1) < 1e-8
current_ratio = np.exp(difference / kT)


def supply(barrier):
    return quad(lambda e: np.log1p(np.exp(-(barrier + e) / kT)),
                0, 40 * kT, epsabs=0, epsrel=1e-9)[0]


assert abs(supply(electron["A"]) / supply(electron["B"])
           / current_ratio - 1) < 1e-5

# ---------- output ----------
print(f"semilocal gap, target gap: {G0:.2f}, {G:.2f} eV")
print(f"semilocal hole, electron barrier: {P0:.2f}, {G0 - P0:.2f} eV")
print(f"gap correction: {G - G0:.2f} eV")
for n in slopes:
    av, ac = slopes[n]
    print(f"{n}: valence, conduction slope: {av:.1f}, {ac:.1f} eV per unit x")
    print(f"{n}: fitted x: {fit[n]:.3f}; valence share s: {share[n]:.2f}")
    print(f"{n}: edge shifts down, up: {av*fit[n]:.2f}, {ac*fit[n]:.2f} eV")
    print(f"{n}: hole, electron barrier: {hole[n]:.2f}, {electron[n]:.2f} eV")
print(f"hole barrier difference A-B: {difference:.2f} eV")
print(f"allowed hole barrier range: {P0:.2f} to {P0 + G - G0:.2f} eV")
print("-- chain tests --")
print(f"chain levels and bonds: {bare} eV")
print(f"chain on-site repulsion: {repulsion:.2f} eV")
print(f"edge mixing element: {mixing['B']:.3f} eV per unit x")
for n in slopes:
    print(f"{n}: diagonalized bulk gap: {bulk_gap[n]:.4f} eV")
    print(f"{n}: gap minus linear law: {linear_error[n]:.4f} eV")
    jp, jn = junction_result[n]
    print(f"{n}: junction hole, electron barrier: {jp:.3f}, {jn:.3f} eV")
print(f"junction semilocal hole barrier: {junction_start[0]:.3f} eV")
print(f"junction hole barrier difference: {junction_difference:.3f} eV")
print(f"charge response: {response:.4f} electrons/eV")
print(f"charging energy K: {stiffness:.1f} eV/electron")
print(f"retained fraction, linear formula: {S_chain:.3f}")
print(f"retained fraction, 0.02 eV shift: {S_small:.3f}")
print(f"retained fraction, {difference:.2f} eV shift: {S_large:.3f}")
print("-- neglected effects, rough inputs --")
print(f"iterated density matrix: refitted x: {x_iterated:.3f}")
print(f"  barrier difference then: {rigid * x_iterated:.2f} eV")
print(f"interface states: {states_cm2:.1e} /(eV cm2)")
print(f"dipole thickness: {dipole_nm:.1f} nm; permittivity: {eps_interface:.1f}")
print(f"retained fraction S: {S_example:.2f}")
print(f"  barrier difference then: {S_example * difference:.2f} eV")
print(f"target gap error: {gap_error:.2f} eV")
print(f"  hole barrier error A, B: {share['A']*gap_error:.2f}, "
      f"{share['B']*gap_error:.2f} eV")
print(f"hole self-trapping energy: {trapping:.1f} eV")
print(f"  trapped-hole barrier A, B: {hole['A']-trapping:.2f}, "
      f"{hole['B']-trapping:.2f} eV")
print(f"temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"doping: {doping_cm3:.1e} cm-3; mass: {mass_ratio:.2f} m_e")
print(f"permittivity static, optical: {eps_static:.1f}, {eps_optical:.1f}")
print(f"Nc: {Nc*1e-6:.2e} cm-3; bulk Ec-EF: {fermi_depth:.3f} eV")
print(f"peak field A, B (depletion approximation): {field['A']*1e-8:.3f}, {field['B']*1e-8:.3f} MV/cm")
print(f"image lowering A, B: {lowering['A']:.3f}, {lowering['B']:.3f} eV")
print(f"tunnelling energy E00: {E00:.4f} eV")
print(f"thermionic electron current ratio A/B: {current_ratio:.2e}")
print("all good")
```

It prints:

```
semilocal gap, target gap: 2.20, 4.80 eV
semilocal hole, electron barrier: 1.60, 0.60 eV
gap correction: 2.60 eV
A: valence, conduction slope: 6.0, 2.0 eV per unit x
A: fitted x: 0.325; valence share s: 0.75
A: edge shifts down, up: 1.95, 0.65 eV
A: hole, electron barrier: 3.55, 1.25 eV
B: valence, conduction slope: 4.0, 4.0 eV per unit x
B: fitted x: 0.325; valence share s: 0.50
B: edge shifts down, up: 1.30, 1.30 eV
B: hole, electron barrier: 2.90, 1.90 eV
hole barrier difference A-B: 0.65 eV
allowed hole barrier range: 1.60 to 4.20 eV
-- chain tests --
chain levels and bonds: [-0.88  0.88 -1.66 -1.  ] eV
chain on-site repulsion: 15.66 eV
edge mixing element: 0.866 eV per unit x
A: diagonalized bulk gap: 4.8329 eV
A: gap minus linear law: 0.0329 eV
A: junction hole, electron barrier: 3.567, 1.266 eV
B: diagonalized bulk gap: 4.8329 eV
B: gap minus linear law: 0.0329 eV
B: junction hole, electron barrier: 2.918, 1.915 eV
junction semilocal hole barrier: 1.601 eV
junction hole barrier difference: 0.650 eV
charge response: 0.0374 electrons/eV
charging energy K: 3.0 eV/electron
retained fraction, linear formula: 0.899
retained fraction, 0.02 eV shift: 0.899
retained fraction, 0.65 eV shift: 0.902
-- neglected effects, rough inputs --
iterated density matrix: refitted x: 0.247
  barrier difference then: 0.49 eV
interface states: 2.0e+13 /(eV cm2)
dipole thickness: 0.5 nm; permittivity: 2.0
retained fraction S: 0.53
  barrier difference then: 0.34 eV
target gap error: 0.20 eV
  hole barrier error A, B: 0.15, 0.10 eV
hole self-trapping energy: 0.5 eV
  trapped-hole barrier A, B: 3.05, 2.40 eV
temperature: 300 K; kT: 0.0259 eV
doping: 1.0e+17 cm-3; mass: 0.28 m_e
permittivity static, optical: 10.0, 3.6
Nc: 3.72e+18 cm-3; bulk Ec-EF: 0.093 eV
peak field A, B (depletion approximation): 0.205, 0.256 MV/cm
image lowering A, B: 0.090, 0.101 eV
tunnelling energy E00: 0.0035 eV
thermionic electron current ratio A/B: 8.31e+10
all good
```
